Heat rectification by a two-level junction and its absence in Landauer transport

Two heat baths, left (L) and right (R), are joined by a small conductor. Does the same amount of heat flow when the two temperatures are exchanged? The problems below answer this first for elastic transport, then for a single harmonic mode, then for a two-level system. The last two apply the answer to a model defect in a gate oxide.

Conventions. The heat current J(T_L, T_R) is positive when heat flows from L to R. The temperatures are T_h (hot) and T_c (cold), with T_h > T_c > 0. The forward current is J_f = J(T_h, T_c), with the left bath hot. The reverse current is J_r = J(T_c, T_h), which is negative. The rectification coefficient is

ρ = (|J_f| − |J_r|) / (|J_f| + |J_r|).

It is zero when both directions carry equally, and positive when more heat flows with the left bath hot. The baths are phonon baths with occupation n(ω,T) = 1/[exp(ħω/kT) − 1]. We write n_L, n_R, n_h and n_c for the occupation at the corresponding temperature.

Problem 1. Elastic transport

Phonons cross a conductor elastically with transmission 𝒯(ω), which does not depend on the bath temperatures. The Landauer formula gives

J(T_L, T_R) = ∫₀^∞ (dω/2π) ħω 𝒯(ω) [n(ω,T_L) − n(ω,T_R)].

(a) Show that ρ = 0, however asymmetric the conductor is.
(b) Evaluate J for 𝒯 = 1 and decide whether a nonlinear dependence on temperature is enough for rectification.
(c) Let 𝒯 depend on the temperatures. What must this dependence do to produce rectification?

Solution.

(a) Exchanging T_L and T_R changes the sign of the bracket at every frequency and leaves all other factors alone. Hence J(T_c, T_h) = −J(T_h, T_c), so |J_f| = |J_r| and ρ = 0. The left-right structure of the conductor enters through 𝒯(ω), which is the same function in both runs.

The argument carries over to electrons when both contacts have the same chemical potential μ and the transmission is again independent of temperature. The heat current per spin is then (1/h) ∫ dE (E − μ) 𝒯(E) (f_L − f_R), where f_L and f_R are the Fermi functions, and the exchange reverses f_L − f_R.

(b) With x = ħω/kT and ∫₀^∞ x dx/(eˣ − 1) = π²/6, each bath contributes πk²T²/(12ħ). Therefore

J = πk² (T_L² − T_R²) / (12ħ).

At fixed T_R this is quadratic in T_L, yet it changes only its sign under exchange. Nonlinearity alone does not rectify.

(c) Write 𝒯(ω; T_L, T_R). Adding the two currents gives

J_f + J_r = ∫₀^∞ (dω/2π) ħω [𝒯(ω; T_h, T_c) − 𝒯(ω; T_c, T_h)] (n_h − n_c).

A temperature dependence that is symmetric in its two arguments makes the bracket vanish. Rectification requires a transmission that changes when the temperatures are exchanged.

Problem 2. One harmonic mode with unequal contacts

A harmonic mode of frequency ω is weakly coupled to both baths. Bath a (a = L or R) raises the mode from level m to m + 1 at the rate Γ_a n_a (m + 1) and lowers it from m to m − 1 at the rate Γ_a (n_a + 1) m. The constants Γ_L and Γ_R are positive and independent of temperature, and the rates of the two baths add.

(a) Find the steady heat current.
(b) Recover it from the Landauer formula.

Solution.

(a) The mean number of quanta entering from bath a per unit time is the average of

Γ_a n_a (m + 1) − Γ_a (n_a + 1) m = Γ_a (n_a − m).

The product n_a m has cancelled. With M the average of m, the steady state requires Γ_L (n_L − M) + Γ_R (n_R − M) = 0, so

M = (Γ_L n_L + Γ_R n_R) / (Γ_L + Γ_R).

The heat current leaving the left bath is ħω Γ_L (n_L − M), which becomes

J = ħω [Γ_L Γ_R / (Γ_L + Γ_R)] (n_L − n_R).

The prefactor contains no temperature. The mode does not rectify, even for Γ_L ≠ Γ_R.

(b) Take the resonant transmission

𝒯(ω′) = Γ_L Γ_R / [(ω′ − ω)² + (Γ_L + Γ_R)²/4].

Let the line be so narrow that ħω′ and the occupations can be set to their values at ω, and the integral extended over the whole line. Then ∫ dω′ 𝒯(ω′)/2π = Γ_L Γ_R / (Γ_L + Γ_R), and the Landauer formula returns the result of part (a).

Problem 3. The two-level junction

Now let two levels, 0 and 1, separated by ħω, take part. This is the strongly anharmonic counterpart of the mode: a second quantum cannot be stored. Bath a excites at the rate Γ_a n_a and relaxes at the rate Γ_a (n_a + 1). The couplings are weak, so populations and additive rates describe the dynamics.

(a) Check that one bath alone produces thermal equilibrium.
(b) Find the steady population p of level 1 and the heat current.
(c) Compare the current with that of the harmonic mode.

Solution.

(a) With one bath, the steady ratio of the populations is p/(1 − p) = n_a/(n_a + 1) = exp(−ħω/kT_a). This is the Boltzmann ratio.

(b) The total upward rate is Γ_L n_L + Γ_R n_R and the total downward rate is Γ_L (n_L + 1) + Γ_R (n_R + 1). Their sum is

D = Γ_L (2n_L + 1) + Γ_R (2n_R + 1).

Balancing upward and downward transitions gives p = (Γ_L n_L + Γ_R n_R)/D. The heat current leaving the left bath is

J = ħω Γ_L [n_L (1 − p) − (n_L + 1) p] = ħω Γ_L [n_L − (2n_L + 1) p].

Put the bracket over the denominator D. The terms with Γ_L cancel, and the terms with Γ_R leave

Γ_R [n_L (2n_R + 1) − n_R (2n_L + 1)] = Γ_R (n_L − n_R).

Hence

J = ħω Γ_L Γ_R (n_L − n_R) / [Γ_L (2n_L + 1) + Γ_R (2n_R + 1)].

(c) For the same ω, Γ_L and Γ_R,

J(two-level) / J(harmonic) = (Γ_L + Γ_R) / D.

This ratio is below 1 at nonzero temperatures, because D exceeds Γ_L + Γ_R. It tends to 1 when both occupations tend to zero, since a second quantum is then not called for. The temperature-dependent denominator comes from blocking: an excited two-level system cannot absorb again.

Problem 4. Exchange the temperatures

(a) Calculate ρ for the two-level junction.
(b) State the condition for rectification and the direction of larger heat flow.
(c) Explain the direction in the limit of a very hot bath.

Solution.

(a) The numerators of J_f and J_r have the same magnitude. The denominators are

D_f = Γ_L (2n_h + 1) + Γ_R (2n_c + 1),
D_r = Γ_L (2n_c + 1) + Γ_R (2n_h + 1).

Therefore ρ = (D_r − D_f)/(D_r + D_f). The difference and the sum are

D_r − D_f = −2 (Γ_L − Γ_R)(n_h − n_c),
D_r + D_f = 2 (Γ_L + Γ_R)(n_h + n_c + 1).

With the contact asymmetry χ = (Γ_L − Γ_R)/(Γ_L + Γ_R), the result is

ρ = −χ (n_h − n_c) / (n_h + n_c + 1).

(b) Since n_h > n_c, the junction rectifies if and only if Γ_L ≠ Γ_R. The minus sign says that more heat flows when the hot bath is on the weakly coupled side. For equal couplings the current still has a temperature-dependent denominator, but that denominator is symmetric under exchange. This is the case found harmless in Problem 1(c).

(c) Let n_h → ∞ at fixed n_c. The hot bath drives the population to p = 1/2, and the current is then limited by the net emission into the cold bath. With the left bath hot, J_f → ħω Γ_R/2. With the right bath hot, |J_r| → ħω Γ_L/2. The larger current belongs to the arrangement whose cold contact is the stronger one.

Problem 5. How large can the effect be?

(a) Express ρ through the temperatures.
(b) Find its behaviour for a small temperature difference.
(c) Find an upper bound that holds for every level spacing.

Solution.

(a) Set a = ħω/(2kT_h) and b = ħω/(2kT_c). Since 2n + 1 is the hyperbolic cotangent of ħω/(2kT),

(n_h − n_c)/(n_h + n_c + 1) = (coth a − coth b)/(coth a + coth b) = sinh(b − a)/sinh(b + a).

So ρ = −χ sinh(b − a)/sinh(b + a).

(b) Put T_h = T + δ/2 and T_c = T − δ/2, and let x = ħω/kT. To first order in δ, b − a = xδ/(2T) and b + a = x. Thus

ρ ≈ −χ (δ/T) x/(2 sinh x).

The coefficient vanishes with δ. The linear thermal conductance is therefore the same in both directions, and rectification appears in the current at order δ².

(c) At fixed temperatures, a and b are both proportional to ω. Write b − a = αω and b + a = βω, with 0 < α < β. The logarithmic derivative of sinh(αω)/sinh(βω) with respect to ω is

[αω coth(αω) − βω coth(βω)]/ω.

The function y coth y increases for y > 0, because its derivative is (sinh 2y − 2y)/(2 sinh² y) > 0. The ratio of hyperbolic sines therefore falls as ω grows, and its upper limit is reached for ω → 0, where it equals α/β. This gives

|ρ| ≤ |χ| (T_h − T_c)/(T_h + T_c).

Since |χ| < 1, no choice of level spacing and coupling takes |ρ| beyond (T_h − T_c)/(T_h + T_c) in this model.

Problem 6. A two-level defect in a gate oxide

Consider a model defect in a gate oxide between a metal gate (left bath) and a silicon channel (right bath). It exchanges phonons with both sides as in Problem 3. Its assumed level spacing is ħω = 20 meV, and its assumed coupling rates are Γ_L = 10¹⁰ s⁻¹ to the gate and Γ_R = 2 × 10⁹ s⁻¹ to the silicon. One side is at 400 K and the other at 300 K.

(a) Find the heat current in both directions and ρ.
(b) Check the energy balance at the silicon side.
(c) Compare with a harmonic mode and with the bound of Problem 5.

Solution.

(a) The occupations are n_h = 1.27 and n_c = 0.856. The denominators are D_f = 4.09 × 10¹⁰ s⁻¹ and D_r = 3.42 × 10¹⁰ s⁻¹. The currents follow:

Gate hot: J_f = 6.51 × 10⁻¹³ W
Silicon hot: |J_r| = 7.78 × 10⁻¹³ W

The asymmetry is χ = 0.667, and the rectification coefficient is ρ = −0.0885. More heat flows with the silicon hot, because the silicon is the weakly coupled side. The width ħD_f = 0.0269 meV is less than one hundredth of ħω, consistent with the weak-coupling premise.

(b) With the gate hot, p = 0.353. The heat delivered to the silicon is ħω Γ_R [(n_c + 1) p − n_c (1 − p)] = 6.51 × 10⁻¹³ W, which equals the heat leaving the gate.

(c) A harmonic mode with the same spacing and rates carries 2.22 × 10⁻¹² W in both directions, so its ρ is zero. For the two-level defect, the bound on |ρ| is |χ| (T_h − T_c)/(T_h + T_c) = 0.0952. Making the couplings more unequal could raise |ρ| at most towards (n_h − n_c)/(n_h + n_c + 1) = 0.133 at this level spacing and these temperatures.

Problem 7. From one defect to the stack

The oxide contains an assumed areal density N = 10¹² cm⁻² of identical, independent defects. In parallel, its lattice carries heat elastically, with a temperature-independent transmission. At the two given temperatures this background has an assumed magnitude gΔT per area, with g = 10⁴ W/(cm² K) and ΔT = T_h − T_c.

(a) Find the rectification coefficient of the stack.
(b) At which g does the stack retain half of the defect's coefficient?

Solution.

(a) By Problem 1 the background has the same magnitude in both directions. It cancels in the difference of the currents and adds twice to their sum:

ρ_stack = N (|J_f| − |J_r|) / [N (|J_f| + |J_r|) + 2gΔT]
= ρ / {1 + 2gΔT / [N (|J_f| + |J_r|)]}.

The defects carry N J_f = 0.651 W/cm² with the gate hot, while the background carries 1.00 × 10⁶ W/cm². The result is ρ_stack = −6.32 × 10⁻⁸.

(b) The denominator in braces equals 2 when

g = N (|J_f| + |J_r|) / (2ΔT) = 0.00714 W/(cm² K).

A thermal diode built from these model defects thus needs three things: two-level rather than harmonic elements, unequal coupling to the two sides, and, to retain at least half of the defect's coefficient, an elastic background conductance no larger than the value just found.